# Half-zone folded transverse acoustic mode of 4H-SiC from a bilayer chain

## Problem

4H-SiC, the usual polytype for power devices, is a stack of silicon-carbon bilayers with the repeat sequence ABCB along the c axis. Its Raman spectrum contains a transverse acoustic doublet at 196 and 204 cm\(^{-1}\) and a line at 266 cm\(^{-1}\), which is assigned to the zone edge of the single-bilayer chain.

Model each bilayer as a rigid mass \(M\) that moves perpendicular to the c axis. Adjacent bilayers, a distance \(c_0\) apart, are joined by equal shear springs \(K_1\).

1. Using the 266 cm\(^{-1}\) line as the only frequency input, find the mode halfway to the zone edge.
2. Compare it with the doublet. Decide whether making the nearest-neighbour springs unequal can remove the disagreement, and if not, what can.

Frequencies \(w\) are wavenumbers in cm\(^{-1}\); the angular frequency is \(\omega=2\pi c\,w\), with \(c\) the speed of light. The reduced wavevector is \(x=qc_0/\pi\), so the edge is \(x=1\), where \(w=w_e=266\) cm\(^{-1}\).

## First estimate by scaling

A long acoustic wave has a frequency proportional to its wavevector. If that scaling held up to the edge, halving \(q\) would halve the frequency:

\[
w(1/2)\approx \frac{266}{2}=133\ \text{cm}^{-1}.
\]

This ignores the flattening of an acoustic branch near the edge. If the branch is concave all the way to the edge, as the equal-spring solution below turns out to be, its midpoint lies above this straight chord and the estimate is low.

## Exact solution of the equal-spring chain

Let \(u_n\) be the displacement of bilayer \(n\). Each neighbour pulls it with a force proportional to the relative displacement:

\[
M\ddot u_n=K_1(u_{n+1}-u_n)+K_1(u_{n-1}-u_n).
\]

Insert \(u_n=e^{i(nqc_0-\omega t)}\) and divide by \(u_n\):

\[
-M\omega^2=K_1\left(e^{iqc_0}+e^{-iqc_0}-2\right)=-2K_1(1-\cos qc_0).
\]

Since \(1-\cos\theta=2\sin^2(\theta/2)\),

\[
\omega^2=\frac{4K_1}{M}\sin^2\frac{qc_0}{2},\qquad
w(x)=w_e\sin\frac{\pi x}{2}.
\]

At the edge the sine is 1, which fixes \(K_1=M(2\pi c\,w_e)^2/4\). With \(M=40.097\) u, \(K_1=41.79\) N/m.

The crystal repeats after four bilayers, so wavevectors that differ by \(2\pi/(4c_0)=\pi/(2c_0)\) become equivalent. The chain modes at \(q=0\), \(\pm\pi/(2c_0)\) and \(\pi/c_0\) are therefore folded to the zone centre, where light can reach them. The middle pair has \(x=1/2\):

\[
w(1/2)=266\,\sin\frac{\pi}{4}=\frac{266}{\sqrt2}=188.09\ \text{cm}^{-1}.
\]

The pair \(\pm q\) gives two modes of equal frequency. Each also has two in-plane polarizations, which the threefold symmetry about the axis keeps degenerate. The observed doublet is thus a splitting of the \(\pm q\) pair, not of the polarizations.

## Comparison of the estimate and the solution

The scaling value, 133 cm\(^{-1}\), is 29% below the chain result. The reason is the curvature of the sine. One can instead scale from the long-wave end, where \(\sin(\pi x/2)\approx\pi x/2\). This gives \(266\,\pi/4\approx209\) cm\(^{-1}\), which is too high. Chord and tangent bracket the solution because the sine is concave between \(x=0\) and \(x=1\).

The chain value lies 7.9 cm\(^{-1}\) below the lower observed line and 15.9 cm\(^{-1}\) below the upper one. There are two separate discrepancies: the doublet is split, and it is too high as a whole.

## Unequal nearest-neighbour springs

Take the lateral positions A, B, C in cyclic order and call a forward step \(+\), a backward step \(-\). The sequence A→B→C→B→A has steps \(++--\). Each step is the lateral offset between the silicon and carbon planes within one bilayer. The axial bond to the next bilayer is staggered when two successive steps agree and eclipsed when they differ. Around the repeat, the bonds are staggered, eclipsed, staggered, eclipsed.

Symmetry therefore allows two alternating springs, \(K_a=K_1(1+d)\) and \(K_b=K_1(1-d)\). Let \(K_a\) join bilayers 1–2 and 3–4, and \(K_b\) join 2–3 and 4–1.

For the pattern \((1,1,-1,-1)\), the force on bilayer 1 is

\[
K_a(1-1)+K_b(-1-1)=-2K_b .
\]

The other bilayers feel the same restoring force, with the sign of their displacement, so \(M\omega^2=2K_b\). For \((1,-1,-1,1)\) the roles are exchanged and \(M\omega^2=2K_a\). For the edge pattern \((1,-1,1,-1)\) both springs are stretched, and \(M\omega^2=2K_a+2K_b=4K_1\). Hence

\[
w_\pm^2=\frac{w_e^2}{2}(1\pm|d|),\qquad
w_+^2+w_-^2=w_e^2 .
\]

The sum does not contain \(d\). It can be compared directly with the lines:

\[
196^2+204^2=80032\ \text{cm}^{-2},\qquad 266^2=70756\ \text{cm}^{-2}.
\]

Their ratio is 1.131, whereas the alternating chain requires 1. Alternation can open a gap but cannot lift the doublet. If \(|d|\) is chosen to reproduce the observed difference of squares,

\[
|d|=\frac{204^2-196^2}{266^2}=\frac{3200}{70756}=0.045,
\]

the lines fall at 183.8 and 192.3 cm\(^{-1}\), both about 12 cm\(^{-1}\) too low.

## Second-neighbour springs

Within the rigid-bilayer picture, the next step is a longer range of force. A spring \(K_2=kK_1\) between bilayers \(n\) and \(n\pm2\) adds the force

\[
K_2(u_{n+2}+u_{n-2}-2u_n).
\]

In the edge mode \(u_{n\pm2}=u_n\), so this force vanishes. In both half-zone modes \(u_{n\pm2}=-u_n\), so it equals \(-4K_2u_n\) and adds \(4K_2/M\) to \(\omega^2\). Since \(w_e^2\) corresponds to \(4K_1/M\), the addition to \(w^2\) is \(kw_e^2\):

\[
w_\pm^2=w_e^2\left[\frac{1\pm|d|}{2}+k\right].
\]

Adding the two equations gives \(w_+^2+w_-^2=w_e^2(1+2k)\), so

\[
k=\frac12\left(\frac{80032}{70756}-1\right)=0.066,\qquad K_2=2.74\ \text{N/m}.
\]

Subtracting them leaves \(|d|=0.045\) as before. The chain now has lines at 196, 204 and 266 cm\(^{-1}\), but this is a fit: two new parameters have been set by two lines. The frequencies do not tell which bond is stiffer, because reversing the sign of \(d\) merely exchanges the two patterns.

Nor is \(|d|\) uniquely a bond difference. Suppose the second-neighbour springs are \(K_o\) on odd bilayers and \(K_e\) on even ones. In the normalized patterns \((1,0,-1,0)/\sqrt2\) and \((0,1,0,-1)/\sqrt2\), the matrix of \(M\omega^2\) has diagonal elements \(2K_1+4K_o\) and \(2K_1+4K_e\), and off-diagonal elements of size \(K_a-K_b=2K_1d\). The difference of its eigenvalues is

\[
M(\omega_+^2-\omega_-^2)=4\sqrt{K_1^2d^2+(K_o-K_e)^2}.
\]

The value 0.045 is then the largest \(|d|\) compatible with the lines in this model, while \(k\) becomes the mean of \(K_o/K_1\) and \(K_e/K_1\).

## A quantity outside the fit

The same springs determine the speed of long transverse waves along c. Under a uniform mean shear \(s\), two adjacent bonds in series carry a force \(F\) and together shift by

\[
2c_0s=\frac{F}{K_a}+\frac{F}{K_b}=\frac{2F}{K_1(1-d^2)},
\]

so \(F=K_1(1-d^2)c_0s\). Each second-neighbour spring is stretched by \(2c_0s\), and two of them cross any plane between bilayers, which adds \(4K_2c_0s\). The effective spring is the total force divided by \(c_0s\), and

\[
v=c_0\sqrt{\frac{K_1\left[(1-d^2)+4k\right]}{M}} .
\]

For \(c_0=0.252\) nm, the equal-spring chain (\(d=k=0\)) gives 6.31 km/s and the fitted chain 7.09 km/s. Elasticity gives \(v=\sqrt{C_{44}/\rho}\). A rough \(C_{44}=160\) GPa and the lattice density \(\rho=3.22\) g/cm\(^3\) lead to 7.05 km/s. The closeness of the last two speeds is finer than the rough \(C_{44}\) justifies. The equal-spring speed, however, would need \(C_{44}\approx160\,(6.31/7.05)^2\approx128\) GPa. The elastic comparison thus favours the fitted chain over the equal-spring one for any \(C_{44}\) above about 144 GPa, but it does not single out \(K_2\). A third-neighbour spring \(K_3\) enters the zone-centre lines of a chain with \(d=0\) only through \(K_1+K_3\), yet adds \(9K_3\) to the effective spring. With that sum held at 41.79 N/m and no \(K_2\), \(K_3\approx1.3\) N/m also gives 7.05 km/s, while the half-zone mode stays at 188.1 cm\(^{-1}\).

## Could a neglected effect replace the longer-range force?

**Flexible bilayers.** Let silicon and carbon, with masses \(m_1,m_2\), move separately. Join them by a spring \(k_i\) inside a bilayer and \(k_o\) between bilayers, with \(S=k_i+k_o\) and \(\varphi=qc_0\). The two equations of motion have a solution when

\[
(S-m_1\omega^2)(S-m_2\omega^2)=|k_i+k_oe^{i\varphi}|^2
=S^2-4k_ik_o\sin^2\frac{\varphi}{2}.
\]

Cancelling \(S^2\) and dividing by \(m_1m_2\) gives

\[
\omega^2\left[\frac{S(m_1+m_2)}{m_1m_2}-\omega^2\right]
=\frac{4k_ik_o}{m_1m_2}\sin^2\frac{\varphi}{2}.
\]

At \(\varphi=0\) the nonzero root is the transverse optical frequency \(w_T\), which identifies the first term in the bracket. The edge mode fixes the coefficient on the right. With \(W=w^2\),

\[
W(w_T^2-W)=w_e^2(w_T^2-w_e^2)\sin^2\frac{\pi x}{2}.
\]

At \(x=1/2\) the right side is halved, and the lower root is

\[
W=\frac12\left[w_T^2-\sqrt{w_T^4-2w_e^2(w_T^2-w_e^2)}\right].
\]

A rough \(w_T=796\) cm\(^{-1}\) gives \(w=182.1\) cm\(^{-1}\), which is 6.0 cm\(^{-1}\) below the rigid result. With only these two springs, flexibility increases the misfit. This does not hold for every flexible chain. Add Si–Si and C–C springs between adjacent bilayers: \(k_i=296.6\), \(k_o=17.5\), \(k_{\rm SiSi}=54.0\) and \(k_{\rm CC}=-18.8\) N/m give 200, 266 and 796 cm\(^{-1}\) with no spring spanning two bilayers. These values are again a fit, and not a unique one, since four springs are set against three lines. The set \(k_i=274.3\), \(k_o=39.8\), \(k_{\rm SiSi}=46.2\), \(k_{\rm CC}=-30.0\) N/m gives the same three frequencies but puts the optical mode at the zone edge at 711 instead of 766 cm\(^{-1}\). The fitted \(k\) is therefore an effective constant of the rigid chain, not a measured interatomic force.

**Photon wavevector.** In backscattering along c, light transfers \(q=4\pi n/\lambda\). For a refractive index \(n=2.7\) and \(\lambda=532\) nm this is 0.0638 nm\(^{-1}\). The folded pair then sits slightly to either side of \(x=1/2\), and the equal-spring chain splits by

\[
w_e\left[\sin\left(\frac{\pi}{4}+\frac{qc_0}{2}\right)-\sin\left(\frac{\pi}{4}-\frac{qc_0}{2}\right)\right]
=\sqrt2\,w_e\sin\frac{qc_0}{2}=3.0\ \text{cm}^{-1}.
\]

This is less than the observed 8 cm\(^{-1}\). In the fitted chain the same transfer widens the doublet from 8.0 to 8.5 cm\(^{-1}\), so if the doublet was recorded in this geometry, \(|d|\) is about 0.042 rather than 0.045. The edge mode couples to light only through the \(xz\) and \(yz\) components of the polarizability, so the 266 cm\(^{-1}\) line is not allowed in exact backscattering along c and needs another geometry.

**Temperature.** If heating multiplies all springs by one factor, every frequency changes by the same fraction. The ratio of half-zone to edge frequency stays at 0.707 in the equal-spring chain. The lines give 0.752, using the doublet's root-mean-square value of 200.0 cm\(^{-1}\). Uniform softening cannot account for that difference.

## Reading the result for a real wafer

The lattice spacings, elastic constant, optical frequency and refractive index used here are rough typical values for SiC. The equal-spring chain places the folded mode 6% below the root-mean-square of the doublet. Since the four-bilayer repeat folds, besides \(x=0\), only \(x=1/2\) and \(x=1\), that is enough to assign the doublet to \(x=1/2\), but not to predict its position to a few cm\(^{-1}\). Without the known repeat the match of this one line would not decide: a fourteen-bilayer repeat folds \(x=1\) and also \(x=4/7\), where the same chain gives 208 cm\(^{-1}\). Springs between nearest planes alone, in the alternating pattern that the 4H symmetry allows, cannot reach the doublet. In the rigid chain a fitted second-neighbour spring supplies the missing 12 cm\(^{-1}\). The three acoustic lines used here do not show whether the real cause is a force across two bilayers or couplings between like atoms of adjacent, flexible bilayers.

The folding argument also shows why such lines distinguish polytypes of different repeat length. A six-bilayer repeat, as in 6H-SiC, folds \(x=1/3\), \(2/3\) and 1 to the zone centre, but not \(x=1/2\). An eight-bilayer repeat folds \(x=1/2\) too, together with \(1/4\), \(3/4\) and 1, so it is the whole set of folded \(x\) that gives the repeat length. That set does not fix the stacking: the step sequences \(++--\) (4H) and \(+++-\) (12R) both repeat after four steps and fold the same \(x\); in 12R four bilayers also bring a lateral shift, so the positions A, B, C return only after twelve. In the chain with a single second-neighbour spring the two differ only through the order of the bonds, which in 12R is staggered, staggered, eclipsed, eclipsed. If the whole 4H splitting is assigned to \(d\), the fitted \(d\) and \(k\) give for this order a doublet at 199.6 and 200.0 cm\(^{-1}\) and an edge line at 266.3 cm\(^{-1}\). The main values of the equal-spring, fitted and two-spring flexible chains are listed in the numerical output.

## Calculated quantities

```
Input zone-edge line: 266 cm^-1
Input lower doublet line: 196 cm^-1
Input upper doublet line: 204 cm^-1
Rough bilayer spacing: 0.252 nm
Rough in-plane lattice constant: 0.308 nm
Bilayer mass per in-plane cell: 40.097 u
Nearest-neighbour spring K1: 41.79 N/m
Equal-spring half-zone mode: 188.09 cm^-1
Prediction minus lower line: -7.91 cm^-1
Prediction minus upper line: -15.91 cm^-1
Doublet root-mean-square: 200.04 cm^-1
Prediction below doublet rms: 5.97 %
Observed rms/edge ratio: 0.7520 (no unit)
Equal-spring half/edge ratio: 0.7071 (no unit)
Edge needed to match doublet rms: 282.90 cm^-1
4H axial bonds (+1 staggered, -1 eclipsed): [1, -1, 1, -1]
Sum of doublet squares: 80032 cm^-2
Edge squared: 70756 cm^-2
Observed sum-rule ratio: 1.1311 (chain requires 1)
Fitted alternation |d|: 0.0452 (no unit)
Alternating chain, lower line, K2=0: 183.79 cm^-1
Alternating chain, upper line, K2=0: 192.30 cm^-1
Fitted ratio k=K2/K1: 0.0655 (no unit)
Fitted second-neighbour spring K2: 2.74 N/m
Fitted chain, lower line: 196.00 cm^-1
Fitted chain, upper line: 204.00 cm^-1
Fitted chain, edge line: 266.00 cm^-1
Sound speed, equal springs: 6.31 km/s
Sound speed, fitted chain: 7.09 km/s
Rough input C44: 160 GPa
Density from lattice: 3.22 g/cm^3
Sound speed from rough C44: 7.05 km/s
Rough transverse optical line: 796 cm^-1
Flexible chain intra-bilayer spring: 271.1 N/m
Flexible chain inter-bilayer spring: 43.0 N/m
Flexible chain half-zone mode: 182.11 cm^-1
Shift due to flexibility: -5.98 cm^-1
Rough refractive index: 2.7 (no unit)
Laser wavelength: 532 nm
Photon wavevector transfer: 0.0638 nm^-1
Transfer as reduced x: 0.00512 (no unit)
Equal-spring splitting at this q: 3.02 cm^-1
Observed splitting: 8.00 cm^-1
Fitted-chain splitting at this q: 8.49 cm^-1
```
